# Are exclusion-principle-violating diagrams errors? A comment on deleting them: verification in Python

```python
"""Exclusion-principle-violating (EPV) terms in perturbation theory and direct RPA.

Result under test: EPV terms cancel against partners with two line ends swapped.
Ring diagrams have linked non-ring partners, which direct RPA omits. From fourth
order on, some non-ring linked EPV terms have unlinked partners; after removal of
unlinked diagrams these terms form a physical remainder, equal to -E2*<Psi1|Psi1> for two electrons in fourth order.

Symbols: i,j occupied; a,b virtual; g[i,a,j,b] = (ia|jb); D = ei+ej-ea-eb;
E2,E3,E4 are perturbation orders; Psi1 is the first-order wavefunction.
Energies are in hartree unless a label says otherwise.
"""
from itertools import combinations, permutations
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, scf, mp
from pyscf.scf import hf, uhf

hf.MUTE_CHKFILE = True
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


def show(label, value, unit="hartree", digits=8):
    print(f"{label}: {value:.{digits}f} {unit}")


def taylor(function, radius=0.3, points=16):
    """Taylor coefficients from values on a circle in the complex plane."""
    angles = 2 * np.pi * np.arange(points) / points
    values = np.array([function(radius * np.exp(1j * x)) for x in angles])
    return (np.fft.fft(values) / points / radius ** np.arange(points)).real


def run_scf(mol, method):
    mf = method(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-8
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


def ovov(eri, occupied, virtual):
    return np.einsum("pi,qa,rj,sb,pqrs->iajb", occupied, virtual,
                     occupied, virtual, eri, optimize=True)


def same_spin_second_order(g, e_occ, e_vir):
    """Direct, exchange, EPV direct and EPV exchange for one spin species."""
    denominator = (e_occ[:, None, None, None] - e_vir[None, :, None, None]
                   + e_occ[None, None, :, None] - e_vir[None, None, None, :])
    direct = 0.5 * g**2 / denominator
    exchange = -0.5 * g * g.transpose(0, 3, 2, 1) / denominator
    i, a, j, b = np.indices(g.shape)
    epv = (i == j) | (a == b)
    return (direct.sum(), exchange.sum(),
            direct[epv].sum(), exchange[epv].sum())


# ---------------------------------------------------------------------------
# Topology: each interaction has two endpoints; a permutation gives the lines.
def loop_count(lines):
    unseen, count = set(range(len(lines))), 0
    while unseen:
        count += 1
        point = next(iter(unseen))
        while point in unseen:
            unseen.remove(point)
            point = lines[point]
    return count


def is_linked(lines):
    reached, pending = {0}, [0]
    neighbours = [set() for _ in range(len(lines) // 2)]
    for start, end in enumerate(lines):
        neighbours[start // 2].add(end // 2)
        neighbours[end // 2].add(start // 2)
    while pending:
        for other in neighbours[pending.pop()]:
            if other not in reached:
                reached.add(other)
                pending.append(other)
    return len(reached) == len(neighbours)


def slice_occupations(lines):
    """Numbers of particle and hole lines between successive interactions."""
    result = []
    for time in range(len(lines) // 2 - 1):
        particles = sum(p // 2 <= time < q // 2 for p, q in enumerate(lines))
        holes = sum(q // 2 <= time < p // 2 for p, q in enumerate(lines))
        result.append((particles, holes))
    return result


def is_ring(lines):
    return is_linked(lines) and all(lines[q] == p for p, q in enumerate(lines))


for order in (2, 3, 4):
    rings = ring_swaps = unlinked_swaps = 0
    for lines in permutations(range(2 * order)):
        if any(p // 2 == q // 2 for p, q in enumerate(lines)):
            continue
        if not is_linked(lines):
            continue
        ring = is_ring(lines)
        rings += ring
        loops, occupations = loop_count(lines), slice_occupations(lines)
        for p, q in combinations(range(2 * order), 2):
            p_end, q_end = lines[p] // 2, lines[q] // 2
            same_kind = (p_end > p // 2) == (q_end > q // 2)
            overlap = (max(min(p // 2, p_end), min(q // 2, q_end))
                       < min(max(p // 2, p_end), max(q // 2, q_end)))
            if not (same_kind and overlap):
                continue
            partner = list(lines)
            partner[p], partner[q] = partner[q], partner[p]
            change = loop_count(partner) - loops
            assert abs(change) == 1
            assert slice_occupations(partner) == occupations
            linked_partner = is_linked(partner)
            if ring:
                ring_swaps += 1
                assert change == -1 and linked_partner and not is_ring(partner)
            if not linked_partner:
                unlinked_swaps += 1
                assert change == 1 and not ring
                assert order == 4 and occupations[1] == (4, 4)
    assert rings > 0 and ring_swaps > 0
    assert (unlinked_swaps > 0) == (order == 4)
    print(f"Order {order}: labelled rings {rings}, ring swaps {ring_swaps}, "
          f"swaps to unlinked {unlinked_swaps}")

# ---------------------------------------------------------------------------
# Hydrogen atom: every ring term violates exclusion, exact correlation is zero.
# The UHF class is called directly: the scf.UHF constructor would replace it,
# for one electron, by a core-Hamiltonian solver with different virtual orbitals.
h_mol = gto.M(atom="H 0 0 0", basis="cc-pvtz", spin=1, verbose=0)
h_mf = run_scf(h_mol, uhf.UHF)
h_c, h_e = h_mf.mo_coeff[0], h_mf.mo_energy[0]
h_eri = h_mol.intor("int2e")
h_density = np.outer(h_c[:, 0], h_c[:, 0])
h_fock = (h_mf.get_hcore() + np.einsum("pqrs,rs->pq", h_eri, h_density)
          - np.einsum("prqs,rs->pq", h_eri, h_density))
assert np.allclose(h_c.T @ h_fock @ h_c, np.diag(h_e), atol=1e-6)
h_exact = eigh(h_mf.get_hcore(), h_mf.get_ovlp(), eigvals_only=True)[0]
assert abs(h_mf.e_tot - h_exact) < 1e-9
h_g = ovov(h_eri, h_c[:, :1], h_c[:, 1:])
kernel = h_g[0, :, 0, :]
gaps = h_e[1:] - h_e[0]


def ring_energy(strength):
    root = np.sqrt(gaps)
    squared = root[:, None] * (np.diag(gaps) + 2 * strength * kernel) * root
    frequencies = np.sqrt(np.linalg.eigvals(squared).astype(complex))
    return 0.5 * (frequencies.sum() - gaps.sum()
                  - strength * np.trace(kernel))


h_parts = same_spin_second_order(h_g, h_e[:1], h_e[1:])
pair_gaps = gaps[:, None] + gaps[None, :]
h_third = np.einsum("pq,qr,rp,pq,pr->", kernel, kernel, kernel,
                    1 / pair_gaps, 1 / pair_gaps, optimize=True)
h_series = taylor(ring_energy)
h_rpa = ring_energy(1.0).real
assert abs(h_series[2] - h_parts[0]) < 1e-8
assert abs(h_series[3] - h_third) < 1e-8
assert abs(h_parts[0] + h_parts[1]) < 1e-11
assert h_rpa < -1e-3
show("H UHF energy", h_mf.e_tot)
show("H exact correlation in basis", h_exact - h_mf.e_tot)
show("H second-order direct", h_parts[0])
show("H second-order exchange", h_parts[1])
show("H third-order ring", h_third)
show("H direct-RPA correlation", h_rpa)
show("H direct-RPA correlation", h_rpa * HARTREE_EV, "eV", 5)

# ---------------------------------------------------------------------------
# Two remote parallel-spin H atoms: equivalent orbitals, different deletions.
distance = 50.0
pair_mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]],
                 unit="Bohr", basis="cc-pvtz", spin=2, verbose=0)
pair_eri = pair_mol.intor("int2e")
zero = np.zeros_like(h_c)
left, right = np.vstack((h_c, zero)), np.vstack((zero, h_c))
plus, minus = (left + right) / np.sqrt(2), (left - right) / np.sqrt(2)
pair_results = []
for first, second in ((left, right), (plus, minus)):
    occ = np.column_stack((first[:, 0], second[:, 0]))
    vir = np.hstack((first[:, 1:], second[:, 1:]))
    e_occ, e_vir = np.repeat(h_e[0], 2), np.tile(h_e[1:], 2)
    orbitals = np.hstack((occ, vir))
    overlap = orbitals.T @ pair_mol.intor("int1e_ovlp") @ orbitals
    density = occ @ occ.T
    fock = (pair_mol.intor("int1e_kin") + pair_mol.intor("int1e_nuc")
            + np.einsum("pqrs,rs->pq", pair_eri, density)
            - np.einsum("prqs,rs->pq", pair_eri, density))
    fock_mo = orbitals.T @ fock @ orbitals
    assert np.allclose(overlap, np.eye(len(overlap)), atol=1e-8)
    assert np.allclose(fock_mo, np.diag(np.r_[e_occ, e_vir]), atol=1e-5)
    pair_results.append(same_spin_second_order(
        ovov(pair_eri, occ, vir), e_occ, e_vir))
local, spread = pair_results
local_left, spread_left = local[0] - local[2], spread[0] - spread[2]
assert abs(local[0] - spread[0]) < 1e-8
assert abs(local[0] - 2 * h_parts[0]) < 1e-8
assert abs(local[0] + local[1]) < 1e-8
assert abs(spread[0] + spread[1]) < 1e-8
assert abs(local_left) < 1e-8
assert abs(spread_left - 0.5 * spread[0]) < 1e-8
show("Two-H separation", distance, "bohr", 1)
show("Two-H second-order direct", local[0])
show("Two-H direct after deletion, localized", local_left, digits=12)
show("Two-H direct after deletion, delocalized", spread_left)
show("Two-H direct+exchange, localized", local[0] + local[1], digits=12)
show("Two-H direct+exchange, delocalized", spread[0] + spread[1], digits=12)

# ---------------------------------------------------------------------------
# Water: EPV terms cancel, but allowed exchange terms remain.
bond, angle = 0.96, 104.5
theta = np.deg2rad(angle)
water = gto.M(atom=[["O", (0, 0, 0)], ["H", (bond, 0, 0)],
                    ["H", (bond * np.cos(theta), bond * np.sin(theta), 0)]],
              basis="cc-pvdz", verbose=0)
w_mf = run_scf(water, scf.RHF)
n_occ = water.nelectron // 2
w_g = ovov(water.intor("int2e"), w_mf.mo_coeff[:, :n_occ],
           w_mf.mo_coeff[:, n_occ:])
w_d, w_x, w_d_epv, w_x_epv = same_spin_second_order(
    w_g, w_mf.mo_energy[:n_occ], w_mf.mo_energy[n_occ:])
w_direct, w_exchange = 4 * w_d, 2 * w_x
w_mp2 = mp.MP2(w_mf).run().e_corr
w_deleted = w_direct - 2 * w_d_epv
assert abs(w_direct + w_exchange - w_mp2) < 1e-8
assert abs(w_d_epv + w_x_epv) < 1e-10
assert abs(w_deleted - w_mp2) > 1e-3
show("Water bond length", bond, "angstrom", 2)
show("Water bond angle", angle, "degree", 1)
show("Water second-order direct", w_direct)
show("Water second-order exchange", w_exchange)
show("Water EPV direct", 2 * w_d_epv)
show("Water EPV exchange", 2 * w_x_epv)
show("Water allowed exchange", w_exchange - 2 * w_x_epv)
show("Water direct after EPV deletion", w_deleted)
show("Water MP2 correlation", w_mp2)


# ---------------------------------------------------------------------------
def perturbation_parts(h0, perturbation, reference=0):
    """E2, first-order norm, and fourth-order term before renormalization."""
    denominator = h0[reference] - h0
    resolvent = np.zeros_like(h0)
    allowed = np.arange(len(h0)) != reference
    resolvent[allowed] = 1 / denominator[allowed]
    shifted = perturbation - perturbation[reference, reference] * np.eye(len(h0))
    psi1 = resolvent * perturbation[:, reference]
    acted = shifted @ psi1
    return (perturbation[reference] @ psi1, psi1 @ psi1,
            acted @ (resolvent * acted))


def eigenvalue_series(h0, perturbation, reference=0):
    def energy(strength):
        values = np.linalg.eigvals(np.diag(h0) + strength * perturbation)
        guess = h0[reference] + strength * perturbation[reference, reference]
        return values[np.argmin(abs(values - guess))]
    return taylor(energy)


# Independent two-level pairs show the remainder after unlinked cancellation.
gap, coupling = 1.0, 0.1
show("Pair-model excitation energy", gap, digits=2)
show("Pair-model coupling", coupling, digits=2)
for number in (1, 2, 3):
    size = 2**number
    h0 = np.array([gap * state.bit_count() for state in range(size)])
    flip = np.zeros((size, size))
    for state in range(size):
        for site in range(number):
            flip[state, state ^ (1 << site)] = coupling
    second, norm, quadruple = perturbation_parts(h0, flip)
    fourth = eigenvalue_series(h0, flip)[4]
    if number == 1:
        single_e, single_s = second, norm
    assert abs(quadruple - number * (number - 1) * single_e * single_s) < 1e-12
    assert abs(second * norm - number**2 * single_e * single_s) < 1e-12
    assert abs(fourth - quadruple + second * norm) < 1e-10
    assert abs(fourth + number * single_e * single_s) < 1e-10
    print(f"{number} pair(s), allowed quadruples / renormalization / E4: "
          f"{quadruple:.6f} / {-second * norm:.6f} / {fourth:.6f} hartree")

# ---------------------------------------------------------------------------
# Helium: two electrons, hence every quadruple diagram violates exclusion.
he = gto.M(atom="He 0 0 0", basis="cc-pvtz", verbose=0)
he_mf = run_scf(he, scf.RHF)
c, e = he_mf.mo_coeff, he_mf.mo_energy
n = len(e)
core = c.T @ he_mf.get_hcore() @ c
eri_mo = np.einsum("pi,qj,rk,sl,pqrs->ijkl", c, c, c, c,
                   he.intor("int2e"), optimize=True)
identity = np.eye(n)
hamiltonian = (np.kron(core, identity) + np.kron(identity, core)
               + eri_mo.transpose(0, 2, 1, 3).reshape(n * n, n * n))
h0 = (e[:, None] + e[None, :]).ravel()
perturbation = hamiltonian - np.diag(h0)
he_second, he_norm, he_main = perturbation_parts(h0, perturbation)
he_series = eigenvalue_series(h0, perturbation)
he_correlation = np.linalg.eigvalsh(hamiltonian)[0] - he_mf.e_tot

spin = np.eye(2)
direct = np.einsum("ab,sx,ty->staxby", eri_mo[0, 1:, 0, 1:], spin, spin)
direct = direct.reshape(2, 2, 2 * (n - 1), 2 * (n - 1))
v = direct - direct.transpose(0, 1, 3, 2)
e_vir = np.repeat(e[1:], 2)
t = v / (2 * e[0] - e_vir[:, None] - e_vir[None, :])
hole_part = 0.5 * np.einsum("mnef,inef->mi", v, t)
particle_part = -0.5 * np.einsum("mnef,mnaf->ae", v, t)
residual_sum = (
    0.25 * np.einsum("ijab,klcd,ijcd,klab->", t, v, t, t, optimize=True)
    + 2 * np.einsum("ijab,mnef,imae,jnbf->", t, v, t, t, optimize=True)
    + 2 * np.einsum("ijab,ijae,be->", t, t, particle_part, optimize=True)
    - 2 * np.einsum("ijab,imab,mj->", t, t, hole_part, optimize=True))
linked_quadruple = 0.25 * residual_sum
assert abs(0.25 * np.sum(v * t) - he_second) < 1e-9
assert abs(he_series[2] - he_second) < 1e-8
assert abs(linked_quadruple + he_second * he_norm) < 1e-9
assert abs(he_series[4] - he_main - linked_quadruple) < 1e-8
assert abs(linked_quadruple) > 1e-6
show("He E2", he_second)
show("He E3", he_series[3])
show("He first-order norm", he_norm, "(dimensionless)")
show("He E4 without quadruple diagrams", he_main)
show("He linked EPV quadruple sum", linked_quadruple)
show("He linked EPV quadruple sum", linked_quadruple * HARTREE_EV, "eV", 6)
show("He -E2*norm", -he_second * he_norm)
show("He E4 from exact eigenvalue", he_series[4])
show("He E2+E3+E4", he_series[2:5].sum())
show("He same sum after EPV deletion", he_second + he_series[3] + he_main)
show("He exact correlation in basis", he_correlation)
print("success")
```

Output:

```
Order 2: labelled rings 2, ring swaps 4, swaps to unlinked 0
Order 3: labelled rings 8, ring swaps 32, swaps to unlinked 0
Order 4: labelled rings 48, ring swaps 384, swaps to unlinked 256
H UHF energy: -0.49980981 hartree
H exact correlation in basis: 0.00000000 hartree
H second-order direct: -0.01398771 hartree
H second-order exchange: 0.01398771 hartree
H third-order ring: 0.00116443 hartree
H direct-RPA correlation: -0.01294598 hartree
H direct-RPA correlation: -0.35228 eV
Two-H separation: 50.0 bohr
Two-H second-order direct: -0.02797542 hartree
Two-H direct after deletion, localized: -0.000000000088 hartree
Two-H direct after deletion, delocalized: -0.01398771 hartree
Two-H direct+exchange, localized: -0.000000000088 hartree
Two-H direct+exchange, delocalized: -0.000000000088 hartree
Water bond length: 0.96 angstrom
Water bond angle: 104.5 degree
Water second-order direct: -0.30520774 hartree
Water second-order exchange: 0.10105294 hartree
Water EPV direct: -0.06557786 hartree
Water EPV exchange: 0.06557786 hartree
Water allowed exchange: 0.03547507 hartree
Water direct after EPV deletion: -0.23962987 hartree
Water MP2 correlation: -0.20415480 hartree
Pair-model excitation energy: 1.00 hartree
Pair-model coupling: 0.10 hartree
1 pair(s), allowed quadruples / renormalization / E4: 0.000000 / 0.000100 / 0.000100 hartree
2 pair(s), allowed quadruples / renormalization / E4: -0.000200 / 0.000400 / 0.000200 hartree
3 pair(s), allowed quadruples / renormalization / E4: -0.000600 / 0.000900 / 0.000300 hartree
He E2: -0.03313756 hartree
He E3: -0.00494966 hartree
He first-order norm: 0.00525694 (dimensionless)
He E4 without quadruple diagrams: -0.00099641 hartree
He linked EPV quadruple sum: 0.00017420 hartree
He linked EPV quadruple sum: 0.004740 eV
He -E2*norm: 0.00017420 hartree
He E4 from exact eigenvalue: -0.00082221 hartree
He E2+E3+E4: -0.03890943 hartree
He same sum after EPV deletion: -0.03908363 hartree
He exact correlation in basis: -0.03907882 hartree
success
```
